# Stopping a damped terahertz magnon with a second kick: verification in Python

```python
"""
Result under test: a damped magnon mode set going by a short kick is stopped
completely by a second kick of the same sign, half a period later, weaker by
exp(-Gamma*tau).  Case: 0.5 THz, amplitude lifetime 10 ps.

Symbols (time in ps, angular rates in rad/ps, fields in T)
  l, n      staggered tilt (x1-x2)/2 and net moment (y1+y2)/2 of two sublattices
  Gamma     amplitude decay rate;  Omega  damped angular frequency
  w_ex, w_an  gyromagnetic ratio times exchange field / easy-axis field
  alpha     Gilbert damping;  W = 2*w_ex + w_an
  tau, r    delay and relative strength of the second kick
  sigma     standard deviation in time of a Gaussian pulse
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------------------------------------------------------------- inputs
freq = 0.5                  # THz, observed frequency
lifetime = 10.0             # ps, 1/e time of the amplitude
B_ex = 600.0                # T, rough orthoferrite scale
B_pulse = 0.3               # T, effective peak field of a light pulse
fwhm = 0.1                  # ps
temperature = 300.0         # K
freq_low = 0.3              # THz, rough lower magnon of an orthoferrite

mu_B = const.physical_constants["Bohr magneton"][0]
gyro = 2 * mu_B / const.hbar * 1e-12          # rad/(ps T), g = 2
Omega, Gamma = 2 * np.pi * freq, 1 / lifetime
tau = np.pi / Omega
r = np.exp(-Gamma * tau)
sigma = fwhm / (2 * np.sqrt(2 * np.log(2)))

# anisotropy and damping that give the wanted Omega and Gamma
w_ex = gyro * B_ex
alpha = 0.0
for _ in range(60):
    c = (1 + alpha**2) * (Omega**2 + Gamma**2)
    w_an = c / (w_ex + np.sqrt(w_ex**2 + c))
    alpha = (1 + alpha**2) * Gamma / (w_ex + w_an)
W = 2 * w_ex + w_an
M = np.array([[-alpha * w_an, -W], [w_an, -alpha * W]]) / (1 + alpha**2)
drive = np.array([1.0, alpha]) / (1 + alpha**2)


# ------------------------------------------- full nonlinear spin equations
def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def spin_rates(spins, field_y):
    out = []
    for own, other in ((spins[:3], spins[3:]), (spins[3:], spins[:3])):
        w = -w_ex * other
        w[1] += gyro * field_y
        w[2] += w_an * own[2]
        torque = cross(own, w)
        out.append(-(torque + alpha * cross(own, torque)) / (1 + alpha**2))
    return np.concatenate(out)


def make_spins(l, n):
    z = np.sqrt(1 - l * l - n * n)
    return np.array([l, n, z, -l, n, -z])


def project(s):
    return np.array([(s[0] - s[3]) / 2, (s[1] + s[4]) / 2])


def run_spins(peak, ratio, sigma1=sigma, sigma2=None, tilt=0.0, t_end=2.0):
    """Final (l, n) after Gaussian pulses centred at 0 and tau.
    The pulse areas have the given ratio, whatever the two lengths."""
    sigma2 = sigma1 if sigma2 is None else sigma2

    def rhs(t, s):
        b = np.exp(-t**2 / (2 * sigma1**2))
        b += ratio * sigma1 / sigma2 * np.exp(-(t - tau)**2 / (2 * sigma2**2))
        return spin_rates(s, peak * b)
    sol = solve_ivp(rhs, (-0.5, t_end), make_spins(tilt, 0.0),
                    method="DOP853", rtol=1e-10, atol=1e-13,
                    max_step=min(0.02, sigma1))
    assert sol.success
    return project(sol.y[:, -1])


# linearized matrix and drive against differences of the full equations
eps = 1e-5
columns = []
for dl, dn in ((eps, 0.0), (0.0, eps)):
    diff = spin_rates(make_spins(dl, dn), 0) - spin_rates(make_spins(-dl, -dn), 0)
    columns.append(project(diff) / (2 * eps))
assert np.allclose(np.array(columns).T, M, rtol=1e-7, atol=1e-7)
assert np.allclose(project(spin_rates(make_spins(0, 0), 1.0)), gyro * drive,
                   rtol=1e-9, atol=1e-12)
eig = np.linalg.eigvals(M)
assert np.allclose(eig.real, -Gamma, rtol=1e-6)
assert np.allclose(np.abs(eig.imag), Omega, rtol=1e-8)


# -------------------------------------------------- half-period reversal
assert np.allclose(expm(M * tau), -r * np.eye(2), atol=1e-7)
t_try = 0.37
J = (M + Gamma * np.eye(2)) / Omega
closed = np.exp(-Gamma * t_try) * (np.cos(Omega * t_try) * np.eye(2)
                                   + np.sin(Omega * t_try) * J)
assert np.allclose(expm(M * t_try), closed, atol=1e-7)

theta = gyro * B_pulse * sigma * np.sqrt(2 * np.pi)
kick = theta * drive
before = expm(M * tau) @ kick
after = before + r * kick
assert np.max(np.abs(after)) < 1e-7 * theta


# every delay at which some multiple of the same kick can stop the mode
def misalignment(t):
    x = expm(M * t) @ kick
    return (kick[0] * x[1] - kick[1] * x[0]) / theta**2


grid = np.linspace(0.13, 3.6, 45)
values = [misalignment(t) for t in grid]
stops = []
for a, b, fa, fb in zip(grid[:-1], grid[1:], values[:-1], values[1:]):
    if fa * fb < 0:
        t0 = brentq(misalignment, a, b, xtol=1e-13)
        stops.append((t0, -(expm(M * t0) @ kick) @ kick / (kick @ kick)))
assert len(stops) == 3
for j, (t0, r0) in enumerate(stops, start=1):
    assert abs(t0 - j * np.pi / Omega) < 1e-7
    assert abs(r0 - (-1)**(j + 1) * np.exp(-Gamma * t0)) < 1e-6


# energy from the spins themselves
def energy(state):
    s = make_spins(*state)
    return w_ex * (s[:3] @ s[3:]) - w_an / 2 * (s[2]**2 + s[5]**2)


rest = energy((0.0, 0.0))
energy_left = (energy(before) - rest) / (energy(kick) - rest)
assert abs(energy_left - np.exp(-2 * Gamma * tau)) < 1e-5


# ------------------------------- remaining amplitude when the pair is not ideal
def envelope(matrix, state, rate, omega):
    """Amplitude of the first component; exp(rate*t)*component is a sinusoid."""
    ts = np.arange(8) * 2 * np.pi / omega / 8
    v = [(expm(matrix * t) @ state)[0] * np.exp(rate * t) for t in ts]
    return np.sqrt(2 * np.mean(np.square(v)))


def remaining(omega, delay, ratio):
    """Two velocity kicks on a damped oscillator, relative to one kick."""
    osc = np.array([[0, 1], [-(omega**2 + Gamma**2), -2 * Gamma]])
    k = np.array([0.0, 1.0])
    free = expm(osc * delay) @ k
    value = (envelope(osc, free + ratio * k, Gamma, omega)
             / envelope(osc, free, Gamma, omega))
    formula = abs(1 + ratio * np.exp((Gamma + 1j * omega) * delay))
    assert abs(value - formula) < 1e-8
    return value


R_ideal = remaining(Omega, tau, r)
assert R_ideal < 1e-8
R_equal = remaining(Omega, tau, 1.0)
R_opposite = remaining(Omega, tau, -r)
R_late = remaining(Omega, tau + 0.01, r)
R_strength = remaining(Omega, tau, 1.05 * r)
R_detuned = remaining(1.01 * Omega, tau, r)
R_low = remaining(2 * np.pi * freq_low, tau, r)

# reading 0.5 THz as the undamped frequency instead
crossing = lambda t, y: y[0]
crossing.direction = -1
sol = solve_ivp(lambda t, y: [y[1], -Omega**2 * y[0] - 2 * Gamma * y[1]],
                (0, 1.5), [0.0, 1.0], method="DOP853", rtol=1e-11, atol=1e-13,
                events=crossing)
tau_alt, r_alt = sol.t_events[0][-1], -sol.y_events[0][-1][1]
Omega_alt = np.sqrt(Omega**2 - Gamma**2)
assert abs(tau_alt - np.pi / Omega_alt) < 1e-8
assert abs(r_alt - np.exp(-Gamma * np.pi / Omega_alt)) < 1e-8
R_alt = remaining(Omega_alt, tau, r)

# ------------------------------ nonlinear spins driven by pulses of finite length
t_end = 2.0
size = lambda state: envelope(M, state, Gamma, Omega)
one = run_spins(B_pulse, 0.0)
two = run_spins(B_pulse, r)
R_spin = size(two) / size(one)
A_spin = size(one) * np.exp(Gamma * t_end)
assert abs(A_spin / theta - 1) < 0.02
assert R_spin < 1e-4


def cubic_remainder(amplitude, width):
    """Leading effect of the cubic torque; width = 0 means instant kicks.
    3/(2 sqrt(pi)) is the mean of the largest of three unit normal variables,
    which appears when the cube of a smoothed step is integrated."""
    decay = np.exp(-2 * Gamma * tau)
    mean_square = (1 - decay) / (2 * Gamma * tau)
    edges = 3 / (2 * np.sqrt(np.pi)) * Omega * width * (1 + decay)
    return 2 / 3 * amplitude**2 * (3 * np.pi / 8 * mean_square - edges)


# twenty times the pulse area, at the original length and ten times shorter
strong = []
for shorter in (1, 10):
    peak, width = 20 * B_pulse * shorter, sigma / shorter
    single = run_spins(peak, 0.0, sigma1=width)
    pair = run_spins(peak, r, sigma1=width)
    amp = size(single) * np.exp(Gamma * t_end)
    found, law = size(pair) / size(single), cubic_remainder(amp, width)
    assert abs(found / law - 1) < 0.10          # leading order in amplitude
    strong.append((fwhm / shorter, peak, amp, found, law))
R_instant = cubic_remainder(strong[0][2], 0.0)

# second pulse of equal relative area but twice the length
R_stretched = size(run_spins(B_pulse, r, sigma2=2 * sigma)) / size(one)
R_stretched_law = abs(1 - np.exp((Gamma - 1j * Omega)**2 * 3 * sigma**2 / 2))
assert abs(R_stretched / R_stretched_law - 1) < 0.02

# motion present before the pair survives it unchanged
old_free = run_spins(0.0, 0.0, tilt=2e-3)
old_kicked = run_spins(B_pulse, r, tilt=2e-3)
change = size(old_kicked - old_free) / size(old_free)
assert change < 1e-3

quantum = const.h * freq * 1e12
occupation = 1 / np.expm1(quantum / (const.k * temperature))

# ---------------------------------------------------------------- output
print(f"observed frequency              {freq:.3f} THz")
print(f"magnon energy                   {quantum / const.e * 1e3:.3f} meV")
print(f"amplitude lifetime              {lifetime:.1f} ps")
print(f"angular frequency Omega         {Omega:.4f} rad/ps")
print(f"decay rate Gamma                {Gamma:.4f} 1/ps")
print(f"delay of second kick            {tau:.4f} ps")
print(f"strength ratio r                {r:.4f}")
for j, (t0, r0) in enumerate(stops, start=1):
    print(f"stopping solution {j}: delay {t0:.4f} ps, ratio {r0:+.4f}")
print(f"energy left before second kick  {energy_left:.4f} of initial")
print(f"energy lost to damping by then  {1 - energy_left:.4f} of initial")
print(f"gyromagnetic ratio              {gyro:.5f} rad/(ps T)")
print(f"exchange field                  {B_ex:.0f} T")
print(f"easy-axis field                 {w_an / gyro:.4f} T")
print(f"Gilbert damping alpha           {alpha:.3e}")
print(f"peak effective field            {B_pulse:.2f} T")
print(f"pulse length (FWHM)             {fwhm:.2f} ps")
print(f"pulse standard deviation        {sigma:.4f} ps")
print(f"kick angle theta                {theta * 1e3:.3f} mrad")
print(f"tilt l just after first kick    {kick[0] * 1e3:+.3f} mrad")
print(f"tilt l just before second kick  {before[0] * 1e3:+.3f} mrad")
print(f"tilt l added by second kick     {r * kick[0] * 1e3:+.3f} mrad")
print(f"amplitude, full spin equations  {A_spin * 1e3:.3f} mrad")
print("Remaining amplitude / amplitude without second kick:")
print(f"  full spin equations, 0.3 T    {R_spin:.2e}")
print(f"  equal kicks (r = 1)           {R_equal:.4f}")
print(f"  second kick of opposite sign  {R_opposite:.4f}")
print(f"  second kick 0.01 ps late      {R_late:.4f}")
print(f"  second kick 5 % too strong    {R_strength:.4f}")
print(f"  frequency 1 % higher          {R_detuned:.4f}")
print(f"  second pulse twice as long    {R_stretched:.4f}")
print(f"    same, from formula          {R_stretched_law:.4f}")
print(f"  lower mode at {freq_low:.1f} THz         {R_low:.4f}")
print("Same ratio for kicks of twenty times the area:")
for length, peak, amp, found, law in strong:
    print(f"  pulse {length:.2f} ps, peak {peak:.1f} T, tilt {amp * 1e3:.1f} mrad")
    print(f"    spin equations {found:.5f}, cubic law {law:.5f}")
print(f"  law for instant kicks giving the same tilt as the first pulse above: {R_instant:.5f}")
print("If 0.5 THz is the undamped frequency:")
print(f"  delay                         {tau_alt:.5f} ps")
print(f"  ratio                         {r_alt:.5f}")
print(f"  remaining if not corrected    {R_alt:.5f}")
print(f"relative change of old motion   {change:.1e}")
print(f"temperature                     {temperature:.0f} K")
print(f"thermal magnons in the mode     {occupation:.2f}")
print("OK")
```

Printed output:

```
observed frequency              0.500 THz
magnon energy                   2.068 meV
amplitude lifetime              10.0 ps
angular frequency Omega         3.1416 rad/ps
decay rate Gamma                0.1000 1/ps
delay of second kick            1.0000 ps
strength ratio r                0.9048
stopping solution 1: delay 1.0000 ps, ratio +0.9048
stopping solution 2: delay 2.0000 ps, ratio -0.8187
stopping solution 3: delay 3.0000 ps, ratio +0.7408
energy left before second kick  0.8187 of initial
energy lost to damping by then  0.1813 of initial
gyromagnetic ratio              0.17588 rad/(ps T)
exchange field                  600 T
easy-axis field                 0.2661 T
Gilbert damping alpha           9.472e-04
peak effective field            0.30 T
pulse length (FWHM)             0.10 ps
pulse standard deviation        0.0425 ps
kick angle theta                5.617 mrad
tilt l just after first kick    +5.617 mrad
tilt l just before second kick  -5.082 mrad
tilt l added by second kick     +5.082 mrad
amplitude, full spin equations  5.570 mrad
Remaining amplitude / amplitude without second kick:
  full spin equations, 0.3 T    1.79e-05
  equal kicks (r = 1)           0.1052
  second kick of opposite sign  2.0000
  second kick 0.01 ps late      0.0314
  second kick 5 % too strong    0.0500
  frequency 1 % higher          0.0314
  second pulse twice as long    0.0264
    same, from formula          0.0264
  lower mode at 0.3 THz         1.1756
Same ratio for kicks of twenty times the area:
  pulse 0.10 ps, peak 6.0 T, tilt 111.2 mrad
    spin equations 0.00715, cubic law 0.00711
  pulse 0.01 ps, peak 60.0 T, tilt 112.2 mrad
    spin equations 0.00879, cubic law 0.00878
  law for instant kicks giving the same tilt as the first pulse above: 0.00880
If 0.5 THz is the undamped frequency:
  delay                         1.00051 ps
  ratio                         0.90479
  remaining if not corrected    0.00159
relative change of old motion   6.6e-05
temperature                     300 K
thermal magnons in the mode     12.01
OK
```
